# Maximum zirconium density from ZrCl4 when retained chlorides are close-packed

## Problem

In the metal half-cycle of an atomic layer deposition process, ZrCl$_4$ vapour reacts with a hydroxylated oxide surface. Assume that each zirconium atom that binds gives up two of its four chlorides, which leave the surface as HCl. The other two stay on the metal and take up room. Treat every retained chloride as a hard disk of diameter $d=3.5$ Å (0.35 nm), with all disks lying in one flat layer parallel to a flat surface.

(a) What is the largest number of zirconium atoms per unit area that this layer can hold?

(b) How many hydroxyl groups per unit area must the surface supply for that density to be reachable?

(c) What is the limit if the surface carries only 0.05 hydroxyls per Å$^2$?

Two conventions matter from the start. "Released" means gone from the surface: a chloride that moves from the metal to a neighbouring surface site still occupies area and must be counted as retained. "Density" means number per area of a surface so large that its edges do not matter. The algebra contains only lengths, areas and numbers per area, so the formulas hold in any consistent unit of length, atomic units included. Numbers are given in angstrom.

## First estimate by scaling

The reaction on two surface hydroxyls, with surface species marked by a star, is

$$\mathrm{ZrCl_4 + 2\,OH^* \rightarrow (O^*)_2ZrCl_2 + 2\,HCl}.$$

Let $\sigma$ be the number of zirconium atoms per area and $\rho$ the number of retained chlorides per area. Four chlorides arrive with each metal and two leave, so

$$\rho=(4-2)\,\sigma=2\sigma .$$

For this balance it is enough that two chlorides are released on average. If atom $i$ releases $x_i$ chlorides, the number retained by $N$ atoms is $\sum_i(4-x_i)=4N-\sum_i x_i$, which equals $2N$ whenever the mean of $x_i$ is 2.

The only length in the steric problem is $d$, and a density has the dimension of an inverse area. The maximum must therefore have the form

$$\sigma_{\max}=\frac{C}{d^2},$$

with a pure number $C$ that dimensional analysis cannot supply. The simplest guess gives each disk a square of side $d$. Then $\rho\approx1/d^2$ and $C\approx1/2$:

$$\sigma_{\text{square}}=\frac{1}{2d^2}=\frac{1}{2\times 12.25}\ \text{Å}^{-2}=0.0408\ \text{Å}^{-2}.$$

This density can be realized, because disks on a square grid of spacing $d$ touch without overlapping. It is therefore a lower bound on the maximum.

An upper bound follows from area alone. Disks that do not overlap cannot cover more than the whole surface, so $\rho\,\pi d^2/4\le1$, and

$$\sigma\le\frac12\cdot\frac{4}{\pi d^2}=\frac{2}{\pi d^2}=0.0520\ \text{Å}^{-2}.$$

The constant thus lies between $1/2$ and $2/\pi\approx0.637$. Fixing it requires the densest arrangement of equal disks in the plane.

## Exact solution

The solution has two halves: a proof that no arrangement exceeds a certain density, and an arrangement that reaches it.

### From a finite patch to a periodic, saturated packing

Take $N$ chlorides whose centres lie in a closed square of side $L$. Two disks of diameter $d$ do not overlap when their centres are at least $d$ apart. Repeat the pattern in both directions with period $P=L+d$. Centres in different copies then differ in at least one coordinate by at least $P-L=d$, so the repeated pattern contains no overlap.

Now add further disks, each together with its periodic images, as long as one fits anywhere. The process ends, because a cell of area $P^2$ holds a limited number of disks of fixed area. The result is a saturated packing with $N'\ge N$ centres per cell. An upper bound on $N'$ is also an upper bound on $N$.

### Triangles with empty circumcircles

The plane can be divided into triangles that have disk centres as corners and no disk centre inside their circumcircles. This is the Delaunay triangulation. To see that it exists, lift each centre $\mathbf r_i$ to the height $z_i=|\mathbf r_i|^2$ and consider the lower convex hull of the lifted points. A flat face of the hull lies in some plane $z=2\mathbf c\cdot\mathbf r+k$, and every lifted point lies on or above that plane:

$$|\mathbf r_i|^2-2\mathbf c\cdot\mathbf r_i-k\ge0 .$$

Adding $|\mathbf c|^2+k$ to both sides completes the square:

$$|\mathbf r_i-\mathbf c|^2\ge |\mathbf c|^2+k\equiv R^2 .$$

Equality holds for the corners of the face. They lie on a circle of radius $R$ around $\mathbf c$, and no centre lies inside it. Seen from above, the faces tile the plane. Every disk centre is a corner, because the lifted points lie on a strictly convex surface.

The tiling has the period of the packing. A shift by a period vector $\mathbf P$ changes $|\mathbf r|^2$ by $2\mathbf P\cdot\mathbf r+|\mathbf P|^2$, which is linear in $\mathbf r$ and so carries flat faces into flat faces. A face with more than three corners is cut into triangles by diagonals, in the same way in every copy, and its triangles share its circle.

### Smallest possible triangle

Saturation limits the circle. If $R\ge d$, every disk centre would be at least $d$ away from $\mathbf c$, and another disk would fit there. Hence

$$R<d .$$

Let $a$ be a side of a triangle and $\alpha$ the opposite angle. The law of sines gives $a=2R\sin\alpha$. Since $a\ge d$ and $R<d$,

$$\sin\alpha=\frac{a}{2R}>\frac{d}{2d}=\frac12 ,$$

so every angle exceeds $30^\circ$. The largest angle $\theta$ is at least $60^\circ$, because the three angles add up to $180^\circ$. It is less than $180^\circ-30^\circ-30^\circ=120^\circ$, because the other two each exceed $30^\circ$. Between $60^\circ$ and $120^\circ$ the sine is nowhere smaller than $\sqrt3/2$. With $b$ and $c$ the sides that enclose $\theta$, both at least $d$, the area of the triangle is

$$A=\tfrac12\,bc\sin\theta\ \ge\ \tfrac12\,d^2\,\frac{\sqrt3}{2}=\frac{\sqrt3}{4}\,d^2 .$$

Saturation is essential here. Without it, three nearly collinear centres on the edge of a large empty circle could form a thin sliver with almost no area.

For $d=3.5$ Å the bound is 5.304 Å$^2$. In six random saturated packings the smallest triangle had an area of 5.357 Å$^2$, and the angles ran from $31.4^\circ$ to $114.3^\circ$, within the derived limits.

### Counting triangles

Let $F$ be the number of triangles per cell. Their angles add up to $F\pi$. The same angles, collected around the $N'$ centres, add up to $2\pi N'$. Therefore $F=2N'$. The triangles fill the cell, so

$$P^2=\sum A\ \ge\ 2N'\,\frac{\sqrt3}{4}\,d^2=N'\,\frac{\sqrt3}{2}\,d^2 .$$

With $N\le N'$ and $P=L+d$ this becomes

$$N\le\frac{2\,(L+d)^2}{\sqrt3\,d^2}.$$

Dividing by $L^2$ and letting $L$ grow removes the edge term, since $(1+d/L)^2\to1$:

$$\rho\le\frac{2}{\sqrt3\,d^2},\qquad \sigma=\frac{\rho}{2}\le\frac{1}{\sqrt3\,d^2}.$$

The margin $d$ in the finite formula cannot be dropped. Four disks centred on the corners of a square of side $d$ do not overlap, yet $2L^2/(\sqrt3d^2)$ with $L=d$ is only 1.15. With the margin the bound is four times larger, 4.6, and four disks are allowed. For a square of side 100 Å the bound is 1009.8 chlorides, and a triangular arrangement started from one corner places 957. The limiting density times the area of this square would be about 943. The placed number is larger because disks centred on or near the edge are counted whole although part of each lies outside.

### An arrangement that reaches the bound

Place chloride centres at

$$\mathbf r_{jk}=\left(j+\frac k2\right)d\,\hat{\mathbf x}+\frac{\sqrt3}{2}\,k\,d\,\hat{\mathbf y},$$

with integers $j$ and $k$. Two centres whose indices differ by $m$ and $n$ have the squared distance

$$d^2\left[\left(m+\frac n2\right)^2+\frac34n^2\right]=d^2\,(m^2+mn+n^2).$$

The bracket is positive unless $m=n=0$, and it is an integer, so it is at least 1. No disks overlap.

The chlorides must also be divided into pairs that can belong to one metal atom. In each row, join the chloride with even $j$ to its right-hand neighbour $j+1$, and put one zirconium atom below the midpoint of each pair. The midpoints form a lattice with the basis vectors

$$\mathbf A=2d\,\hat{\mathbf x},\qquad \mathbf B=\frac d2\,\hat{\mathbf x}+\frac{\sqrt3}{2}d\,\hat{\mathbf y}.$$

The cell area is $2d\cdot\frac{\sqrt3}{2}d=\sqrt3\,d^2$, with one zirconium atom per cell. This is the density allowed by the bound, so the maximum is

$$\boxed{\sigma_{\max}=\frac{1}{\sqrt3\,d^2}}$$

The lateral distance between two metal atoms separated by $m\mathbf A+n\mathbf B$ follows from

$$\left(2m+\frac n2\right)^2+\frac34n^2=4m^2+2mn+n^2=3m^2+(m+n)^2 .$$

For $m\neq0$ this is at least 3. For $m=0$ it is $n^2$, at least 1. The nearest metal neighbours are thus a distance $d=3.5$ Å apart. For a Zr–Cl bond of length $\ell$, the metal sits a height $\sqrt{\ell^2-d^2/4}$ below the chloride plane, which requires $\ell>d/2$. The construction also requires the two chlorides on one metal to be exactly $d$ apart. For $\ell\approx2.33$ Å this means a Cl–Zr–Cl angle of about $97^\circ$. The tetrahedral angle would put them 3.8 Å apart, which is not a distance of the triangular lattice; lattices of such pairs reach about 0.046 Å$^{-2}$, some 3% less. The two oxygens under each metal are not part of the disk model. With Zr–O bonds of about 1.95 Å set perpendicular to the Cl–Cl axis, they would come closer than 2 Å to those of the neighbouring metal, so this arrangement needs their axis twisted, by up to about $30^\circ$. The bound is thus reached for disks, while a real ZrCl$_2$ unit must distort to approach it.

### Numbers for (a)

With $d^2=12.25$ Å$^2$, the area per zirconium atom is

$$\sqrt3\,d^2=1.732\times12.25\ \text{Å}^2=21.22\ \text{Å}^2,$$

and the maximum density is

$$\sigma_{\max}=\frac{1}{21.22\ \text{Å}^2}=0.0471\ \text{Å}^{-2}=4.7\ \text{nm}^{-2}.$$

A numerical search over the shapes of two-dimensional lattices gives the same density. Such a search covers regular lattices; the triangle argument also covers irregular packings.

### Hydroxyl supply: (b) and (c)

Steric room is one of two requirements. If each metal atom consumes two hydroxyls, a surface with $\rho_{\mathrm{OH}}$ hydroxyls per area allows $2\sigma\le\rho_{\mathrm{OH}}$. Together with $2\sigma\le\rho_{\max}$, where $\rho_{\max}=2/(\sqrt3d^2)$,

$$\sigma\le\frac12\min\left(\rho_{\max},\,\rho_{\mathrm{OH}}\right).$$

The steric maximum is within reach only if

$$\rho_{\mathrm{OH}}\ge2\sigma_{\max}=0.0943\ \text{Å}^{-2}.$$

This equals the maximum chloride density, because each metal consumes as many hydroxyls as it keeps chlorides.

For $\rho_{\mathrm{OH}}=0.05$ Å$^{-2}$ the smaller term is the hydroxyl density, and

$$\sigma\le\frac12\times0.05\ \text{Å}^{-2}=0.025\ \text{Å}^{-2}.$$

The retained chlorides then have a density of at most 0.05 Å$^{-2}$, about 53% of what close packing would allow. Here the number of reactive sites sets the upper limit, and the chloride diameter does not enter that limit. This holds only while the mean release is fixed at two. If a hydroxyl-poor surface lets the metal release fewer chlorides, $x$ on average with one hydroxyl consumed for each, the conditions become $(4-x)\sigma\le\rho_{\max}$ and $x\sigma\le\rho_{\mathrm{OH}}$. Their sum gives $\sigma\le(\rho_{\max}+\rho_{\mathrm{OH}})/4=0.036$ Å$^{-2}$, with both conditions met as equalities at $x\approx1.4$. Both conditions count numbers only. Hydroxyls fixed at unsuitable positions can lower the attainable density further.

## Comparison of the estimate and the exact result

The scaling form $C/d^2$ was right, and the exact constant is $C=1/\sqrt3\approx0.577$, between the two elementary values 0.500 and 0.637.

The square estimate is too low. The ratio of the exact result to it is

$$\frac{1/\sqrt3}{1/2}=\frac{2}{\sqrt3}\approx1.155 ,$$

so the true maximum is about 15% higher. The geometry shows where the gain comes from. Both arrangements have rows of touching disks with spacing $d$ along the row. In the square grid the rows are $d$ apart. When every second row is shifted by $d/2$, its disks settle into the hollows of the row below, and the row spacing falls to $\sqrt3d/2\approx0.866\,d$.

The area estimate is too high because it ignores the gaps between round disks. The covered fraction at the maximum is

$$\rho_{\max}\frac{\pi d^2}{4}=\frac{\pi}{2\sqrt3}=0.907 ,$$

so about 9% of the surface stays uncovered even in the densest layer.

The scaling law also gives the sensitivity to the chosen diameter. From $\ln\sigma_{\max}=-2\ln d+\text{const}$,

$$\frac{\delta\sigma_{\max}}{\sigma_{\max}}\approx-2\,\frac{\delta d}{d}.$$

Raising $d$ from 3.5 to 3.6 Å gives $-2\times0.1/3.5=-5.7\%$ to first order. The full formula gives 0.0445 Å$^{-2}$, a change of $-5.5\%$. An uncertainty of 0.1 Å in the effective size of a chloride therefore matters less than the choice between square and triangular packing, but it moves the density between about 5.0 and 4.5 nm$^{-2}$ for $d$ between 3.4 and 3.6 Å, so even the second digit is uncertain.

### Other numbers of released chlorides

If $x$ chlorides are released per metal on average, the balance reads $\rho=(4-x)\sigma$, and the same bound on $\rho$ gives

$$\sigma\le\frac{2}{(4-x)\sqrt3\,d^2}.$$

For $x=1$ the bound is two thirds of the value for $x=2$; for $x=3$ it is twice that value. As $x\to4$ it grows without limit. This means that chlorides no longer restrict the uptake, and some other limit, such as the hydroxyl supply or the size of the metal and its oxygen neighbours, must take over. That happens well before $x=4$. With one hydroxyl consumed per released chloride, the bound at $x=3$ would need $3\sigma\approx28$ hydroxyls per nm$^2$, about twice a close-packed layer of oxygen atoms of diameter 2.8 Å.

### Saturated does not mean densest

A surface on which no further chloride fits need not carry the maximum density. The triangle argument also yields a lower limit. A triangle with angles $\alpha,\beta,\gamma$ and circumradius $R$ has the area $2R^2\sin\alpha\sin\beta\sin\gamma$. Since $\ln\sin$ is concave between 0 and $\pi$, the product of sines is largest when all angles are $60^\circ$. With $R<d$,

$$A\le2R^2\left(\frac{\sqrt3}{2}\right)^3=\frac{3\sqrt3}{4}R^2<\frac{3\sqrt3}{4}d^2 .$$

With two triangles per chloride, a saturated packing satisfies

$$\rho>\frac{2}{3\sqrt3\,d^2}=\frac{\rho_{\max}}{3}.$$

Saturation alone thus places the chloride density somewhere between one third of the maximum and the maximum itself. The six random saturated packings had a mean density of 0.056 Å$^{-2}$, about 59% of $\rho_{\max}$. They were built from single disks placed at random, with the remaining holes filled afterwards. They show that saturation and close packing differ, but they do not simulate ZrCl$_4$ adsorption, in which two chlorides arrive on one metal and need reactive sites beneath them.

The value of 4.7 nm$^{-2}$ is therefore a ceiling for one metal half-cycle within the disk model, with two chlorides released per metal. To approach it, the adsorbed species must be able to rearrange, or must happen to arrive in an ordered pattern. The ceiling itself need not hold if the assumptions behind it fail. Chlorides at different heights can overlap in projection, a rough surface has more area than its projection, and real chlorides are not hard disks. The complete set of values is in the numerical output.

## Table of computed values

```
disk diameter d: 3.50 angstrom
chlorides retained per Zr: 2
minimum area per chloride: 10.6088 angstrom^2
maximum chloride density: 0.09426 angstrom^-2
minimum area per Zr: 21.2176 angstrom^2
maximum Zr density: 0.04713 angstrom^-2
maximum Zr density: 4.713 nm^-2
Zr density, lattice search: 0.04713 angstrom^-2
Zr density, built arrangement: 0.04713 angstrom^-2
shortest lateral Zr-Zr distance: 3.500 angstrom
hydroxyl density required: 0.09426 angstrom^-2
chosen low hydroxyl density: 0.050 angstrom^-2
Zr density at low hydroxyl: 0.02500 angstrom^-2
random saturated packings tested: 6
their mean chloride density: 0.0559 angstrom^-2
their highest chloride density: 0.0569 angstrom^-2
smallest Delaunay angle found: 31.38 degrees
largest Delaunay angle found: 114.26 degrees
smallest Delaunay area found: 5.3566 angstrom^2
lower bound on triangle area: 5.3044 angstrom^2
patch side: 100.0 angstrom
chlorides placed in patch: 957
upper bound for patch: 1009.8 chlorides
Zr density, square packing: 0.04082 angstrom^-2
Zr density, gaps ignored: 0.05197 angstrom^-2
covered fraction at maximum: 0.9069
larger diameter for comparison: 3.60 angstrom
maximum Zr density there: 0.04455 angstrom^-2
relative change: -5.48 percent
logarithmic slope d ln(sigma)/d ln(d): -2.0000
```
